# The Thomson coefficient from energy conservation and the Peltier-Seebeck relation: a numerical check

```python
# RESULT UNDER TEST: a homogeneous conductor releases the reversible heat
# -tau*J*dT/dx per volume, with tau = dPi/dT - S from energy conservation,
# and tau = T*dS/dT once the Peltier-Seebeck relation Pi = T*S is used.
# Symbols: J current density, T absolute temperature, S Seebeck coefficient,
# Pi Peltier coefficient, tau Thomson coefficient, rho resistivity,
# kappa thermal conductivity, phi electrochemical potential per charge,
# L length. Positive x points from the cold end to the hot end.
# Internal units are SI, except for energies in eV in the microscopic test
# and the dimensionless first test; printed units are stated on each line.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp, quad
from scipy.optimize import root_scalar


def midpoint_from_energy_flux(J, L, kappa, rho, S, Pi, T_cold, T_hot):
    """Midpoint T from a constant total energy flux; no Thomson term is used."""
    def integrate(start_slope):
        energy_flux = J * Pi(T_cold) - kappa * start_slope / L

        def rhs(s, y):
            T, phi = y
            slope = L / kappa * (J * phi + J * Pi(T) - energy_flux)
            return [slope, -(rho * J * L + S(T) * slope)]
        return solve_ivp(rhs, (0, 1), [T_cold, 0.0], method="DOP853",
                         rtol=1e-11, atol=1e-13, max_step=0.05,
                         dense_output=True)
    guess = T_hot - T_cold
    root = root_scalar(lambda g: integrate(g).y[0, -1] - T_hot,
                       x0=guess, x1=1.1 * guess, method="secant",
                       xtol=1e-8, maxiter=60)
    assert root.converged
    return integrate(root.root).sol(0.5)[0]


def heat_equation(J, L, kappa, rho, tau, T_cold, T_hot,
                  kappa_slope=0.0, loss=0.0, T_ambient=0.0):
    """Profile T(s), s=x/L, from the heat equation with Thomson coefficient tau.
    kappa is the value at the mean end temperature; loss is in W/(m^3 K)."""
    T_mean = (T_cold + T_hot) / 2

    def rhs(s, y):
        T, slope = y
        k = kappa + kappa_slope * (T - T_mean)
        source = (L**2 * rho * J**2 - tau(T) * J * L * slope
                  + kappa_slope * slope**2 - L**2 * loss * (T - T_ambient))
        return np.vstack([slope, -source / k])
    s = np.linspace(0, 1, 101)
    start = np.vstack([T_cold + (T_hot - T_cold) * s,
                       np.full_like(s, T_hot - T_cold)])
    result = solve_bvp(rhs, lambda a, b: np.array([a[0] - T_cold,
                       b[0] - T_hot]), s, start, tol=1e-9, max_nodes=20000)
    assert result.success
    return result.sol


# Test with large effects in dimensionless units and a strongly curved S.
for J_test in (0.7, -0.7):
    by_flux = midpoint_from_energy_flux(J_test, 1, 1, 1, np.sin,
                                       lambda T: T * np.sin(T), 1, 2)
    by_heat = heat_equation(J_test, 1, 1, 1, lambda T: T * np.cos(T), 1, 2)
    assert abs(by_flux - by_heat(0.5)[0]) < 1e-6
    # A Peltier coefficient that violates Pi = T*S tests energy balance alone.
    by_flux = midpoint_from_energy_flux(J_test, 1, 1, 1, np.sin,
                                       lambda T: T**2, 1, 2)
    by_heat = heat_equation(J_test, 1, 1, 1, lambda T: 2*T - np.sin(T), 1, 2)
    wrong = heat_equation(J_test, 1, 1, 1, lambda T: T * np.cos(T), 1, 2)
    assert abs(by_flux - by_heat(0.5)[0]) < 1e-6
    assert abs(by_flux - wrong(0.5)[0]) > 1e-2

# Peltier-Seebeck relation for electrons from finite Fermi-function differences.
k_eV = const.k / const.e
T_micro, mu_micro = 450.0, 0.10
energy = np.linspace(0, mu_micro + 40 * k_eV * T_micro, 40001)
transport_weight = energy**1.5


def fermi(mu, T):
    return 1 / (np.exp((energy - mu) / (k_eV * T)) + 1)


def flows(d_mu, d_T):
    """Particle and heat flow toward +x for small differences across dx."""
    change = (fermi(mu_micro + d_mu / 2, T_micro + d_T / 2)
              - fermi(mu_micro - d_mu / 2, T_micro - d_T / 2))
    spectrum = -transport_weight * change
    return (np.trapezoid(spectrum, energy) if hasattr(np, "trapezoid")
            else np.trapz(spectrum, energy),
            np.trapezoid(spectrum * (energy - mu_micro), energy)
            if hasattr(np, "trapezoid")
            else np.trapz(spectrum * (energy - mu_micro), energy))


d_T = 1.0
d_mu_open = root_scalar(lambda d: flows(d, d_T)[0], bracket=(-0.01, 0.01),
                        method="brentq", xtol=1e-14).root
S_micro = d_mu_open / d_T               # V/K, carrier charge -e
particles, heat = flows(1e-4, 0.0)
Pi_micro = -heat / particles            # V, carrier charge -e
assert abs(Pi_micro / (T_micro * S_micro) - 1) < 1e-4

# Worked example: rough values in the regime of a TiN heater line.
L, width = 60e-9, 100e-9
area = width**2
J = 2e11
rho, kappa = 2e-6, 10.0
T_cold, T_hot = 300.0, 600.0
T_mean, delta_T = (T_cold + T_hot) / 2, T_hot - T_cold
S_cold, S_slope = -6e-6, -1e-8


def S(T):
    return S_cold + S_slope * (T - T_cold)


def Pi(T):
    return T * S(T)


def tau(T):
    return T * S_slope


def reversal_pair(thomson, **extra):
    """Midpoint T for current toward the hot end and toward the cold end."""
    return [heat_equation(sign * J, L, kappa, rho, thomson, T_cold, T_hot,
                          **extra)(0.5)[0] for sign in (1, -1)]


mid_plus, mid_minus = reversal_pair(tau)
flux_plus, flux_minus = [midpoint_from_energy_flux(
    sign * J, L, kappa, rho, S, Pi, T_cold, T_hot) for sign in (1, -1)]
assert abs(mid_plus - flux_plus) < 1e-5
assert abs(mid_minus - flux_minus) < 1e-5
odd_shift = (mid_plus - mid_minus) / 2
odd_flux = (flux_plus - flux_minus) / 2
even_shift = (mid_plus + mid_minus) / 2 - T_mean
assert odd_flux > 0                     # negative tau: heat is released

# Wrong candidates for the Thomson coefficient must miss the energy-flux result.
pair_S = reversal_pair(S)
pair_dPi = reversal_pair(lambda T: S(T) + T * S_slope)
odd_if_S = (pair_S[0] - pair_S[1]) / 2
odd_if_dPi = (pair_dPi[0] - pair_dPi[1]) / 2
assert abs(odd_if_S - odd_flux) > 0.05
assert abs(odd_if_dPi - odd_flux) > 0.05

# First-order formula for the odd shift, tested at a twentieth of the current.
odd_formula = -tau(T_mean) * J * delta_T * L / (8 * kappa)
weak = [midpoint_from_energy_flux(sign * J / 20, L, kappa, rho, S, Pi,
                                  T_cold, T_hot) for sign in (1, -1)]
assert abs((weak[0] - weak[1]) / 2 / (odd_formula / 20) - 1) < 1e-3

# Global balance: net heat leaving the ends equals J times the voltage drop.
profile = heat_equation(J, L, kappa, rho, tau, T_cold, T_hot)
net_heat_out = (J * (Pi(T_hot) - Pi(T_cold))
                - kappa / L * (profile(1.0)[1] - profile(0.0)[1]))
seebeck_voltage = quad(S, T_cold, T_hot)[0]
ohmic_voltage = rho * J * L
voltage = ohmic_voltage + seebeck_voltage
assert abs(net_heat_out / (J * voltage) - 1) < 1e-5

joule_density = rho * J**2
thomson_density = -tau(T_mean) * J * delta_T / L
joule_flux = joule_density * L
thomson_flux = quad(lambda s: -tau(profile(s)[0]) * J * profile(s)[1], 0, 1,
                    epsabs=1.0, epsrel=1e-8)[0]
thomson_closed = -J * S_slope * (T_hot**2 - T_cold**2) / 2
assert abs(thomson_flux / thomson_closed - 1) < 1e-6

# Sizes of neglected effects, with rough auxiliary values.
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
kappa_slope = lorenz / rho
pair_kappa = reversal_pair(tau, kappa_slope=kappa_slope)
oxide_kappa, oxide_radius = 1.4, 500e-9
line_radius = np.sqrt(area / np.pi)
loss_per_length = 2*np.pi*oxide_kappa / np.log(oxide_radius / line_radius)
pair_loss = reversal_pair(tau, loss=loss_per_length / area, T_ambient=T_cold)
tcr = 5e-4
contact_resistance = 1e-9
conduction_flux = kappa * delta_T / L
contact_step = conduction_flux * contact_resistance
peltier_flux = abs(Pi(T_hot)) * J       # against a lead with zero Seebeck
coupling = 1e18
cooling_length = np.sqrt(lorenz * T_mean / rho / coupling)


def shift(pair):
    return (pair[0] + pair[1]) / 2 - (mid_plus + mid_minus) / 2


def odd(pair):
    return (pair[0] - pair[1]) / 2


statvolt = const.c / 1e6                # volts per statvolt
print(f"Microscopic test: T = {T_micro:.0f} K, mu = {mu_micro:.2f} eV")
print(f"  Seebeck, open circuit: {S_micro*1e6:.3f} uV/K")
print(f"  T times Seebeck: {T_micro*S_micro*1e3:.4f} mV")
print(f"  Peltier, isothermal: {Pi_micro*1e3:.4f} mV")
print("TiN heater line, rough typical values")
print(f"  length: {L*1e9:.0f} nm; width and height: {width*1e9:.0f} nm")
print(f"  current density: {J*1e-10:.0f} MA/cm2")
print(f"  current: {J*area*1e3:.1f} mA")
print(f"  resistivity: {rho*1e8:.0f} uOhm cm")
print(f"  thermal conductivity: {kappa:.1f} W/(m K)")
print(f"  end temperatures: {T_cold:.0f} K and {T_hot:.0f} K")
print(f"  slope of Seebeck: {S_slope*1e6:.3f} uV/K2")
for T in (T_cold, T_mean, T_hot):
    print(f"  at {T:.0f} K: S = {S(T)*1e6:.2f} uV/K, "
          f"Pi = {Pi(T)*1e3:.3f} mV, tau = {tau(T)*1e6:.2f} uV/K")
print(f"  tau at mean T, Gaussian: {tau(T_mean)/statvolt:.3e} statV/K")
print(f"  mean gradient: {delta_T/L*1e-9:.2f} K/nm")
print(f"  Joule heat density: {joule_density*1e-15:.2f} mW/um3")
print(f"  Thomson heat density, J to hot: {thomson_density*1e-15:.2f} mW/um3")
print(f"  Joule heat per area: {joule_flux*1e-9:.3f} mW/um2")
print(f"  Thomson heat per area: {thomson_flux*1e-9:.3f} mW/um2")
print(f"  ohmic voltage: {ohmic_voltage*1e3:.3f} mV")
print(f"  Seebeck voltage: {seebeck_voltage*1e3:.3f} mV")
print(f"  total voltage drop, J to hot: {voltage*1e3:.3f} mV")
print(f"  net heat leaving ends: {net_heat_out*1e-9:.3f} mW/um2")
print(f"  midpoint, J to hot, heat equation: {mid_plus:.4f} K")
print(f"  midpoint, J to hot, energy flux: {flux_plus:.4f} K")
print(f"  midpoint, J to cold, heat equation: {mid_minus:.4f} K")
print(f"  midpoint, J to cold, energy flux: {flux_minus:.4f} K")
print(f"  even shift of midpoint: {even_shift:.4f} K")
print(f"  odd shift of midpoint: {odd_shift:.4f} K")
print(f"  odd shift, first-order formula: {odd_formula:.4f} K")
print(f"  odd shift if tau were S: {odd_if_S:.4f} K")
print(f"  odd shift if tau were dPi/dT: {odd_if_dPi:.4f} K")
print("Neglected effects, rough auxiliary values")
print(f"  Wiedemann-Franz slope of kappa: {kappa_slope:.4f} W/(m K2)")
print(f"  kappa(T): midpoint change {shift(pair_kappa):.2f} K, "
      f"odd shift {odd(pair_kappa):.4f} K")
print(f"  oxide: {oxide_kappa:.1f} W/(m K), {T_cold:.0f} K at radius "
      f"{oxide_radius*1e9:.0f} nm")
print(f"  oxide loss, radial flow: midpoint change {shift(pair_loss):.2f} K, "
      f"odd shift {odd(pair_loss):.4f} K")
print(f"  resistivity slope: {tcr*1e4:.1f}e-4 per K")
print(f"  resistivity change, middle to end: {tcr*delta_T/2*100:.1f} percent")
print(f"  contact thermal resistance: {contact_resistance:.1e} m2 K/W")
print(f"  conducted heat flux: {conduction_flux*1e-9:.1f} mW/um2")
print(f"  temperature step at a contact: {contact_step:.1f} K")
print(f"  Peltier heat at hot contact: {peltier_flux*1e-9:.3f} mW/um2")
print(f"  Peltier heat times contact resistance: "
      f"{peltier_flux*contact_resistance:.2f} K")
print(f"  electron-lattice coupling: {coupling:.1e} W/(m3 K)")
print(f"  electron-lattice cooling length: {cooling_length*1e9:.2f} nm")
print("success")
```

Printed output:

```
Microscopic test: T = 450 K, mu = 0.10 eV
  Seebeck, open circuit: -126.799 uV/K
  T times Seebeck: -57.0595 mV
  Peltier, isothermal: -57.0595 mV
TiN heater line, rough typical values
  length: 60 nm; width and height: 100 nm
  current density: 20 MA/cm2
  current: 2.0 mA
  resistivity: 200 uOhm cm
  thermal conductivity: 10.0 W/(m K)
  end temperatures: 300 K and 600 K
  slope of Seebeck: -0.010 uV/K2
  at 300 K: S = -6.00 uV/K, Pi = -1.800 mV, tau = -3.00 uV/K
  at 450 K: S = -7.50 uV/K, Pi = -3.375 mV, tau = -4.50 uV/K
  at 600 K: S = -9.00 uV/K, Pi = -5.400 mV, tau = -6.00 uV/K
  tau at mean T, Gaussian: -1.501e-08 statV/K
  mean gradient: 5.00 K/nm
  Joule heat density: 80.00 mW/um3
  Thomson heat density, J to hot: 4.50 mW/um3
  Joule heat per area: 4.800 mW/um2
  Thomson heat per area: 0.270 mW/um2
  ohmic voltage: 24.000 mV
  Seebeck voltage: -2.250 mV
  total voltage drop, J to hot: 21.750 mV
  net heat leaving ends: 4.350 mW/um2
  midpoint, J to hot, heat equation: 453.8034 K
  midpoint, J to hot, energy flux: 453.8034 K
  midpoint, J to cold, heat equation: 453.3967 K
  midpoint, J to cold, energy flux: 453.3967 K
  even shift of midpoint: 3.6001 K
  odd shift of midpoint: 0.2033 K
  odd shift, first-order formula: 0.2025 K
  odd shift if tau were S: 0.3383 K
  odd shift if tau were dPi/dT: 0.5416 K
Neglected effects, rough auxiliary values
  Wiedemann-Franz slope of kappa: 0.0122 W/(m K2)
  kappa(T): midpoint change 13.56 K, odd shift 0.2000 K
  oxide: 1.4 W/(m K), 300 K at radius 500 nm
  oxide loss, radial flow: midpoint change -2.73 K, odd shift 0.1991 K
  resistivity slope: 5.0e-4 per K
  resistivity change, middle to end: 7.5 percent
  contact thermal resistance: 1.0e-09 m2 K/W
  conducted heat flux: 50.0 mW/um2
  temperature step at a contact: 50.0 K
  Peltier heat at hot contact: 1.080 mW/um2
  Peltier heat times contact resistance: 1.08 K
  electron-lattice coupling: 1.0e+18 W/(m3 K)
  electron-lattice cooling length: 2.34 nm
success
```
